# How long does the fastest ion-beam ripple take to grow hundredfold?: test program

```python
"""
Result under test: a surface obeying
    h_t = -c h_x - S h_xx - B h_xxxx        (S > 0, B > 0)
has its fastest ripple at wavelength 2 pi sqrt(2B/S), with growth rate
S^2/(4B), so its height amplitude grows hundredfold in 4 B ln(100)/S^2.
h: height (nm), S: roughening coefficient (nm^2/s),
B: smoothing coefficient (nm^4/s), c: sideways drift speed (nm/s).
Also tested, for a single ripple: the delay by the nonlinear term
(L/2) h_x^2, the scatter by random ion impacts in the ripple's own Fourier
mode, and the shift by a sixth-order term in the roughening.
Not included: the impacts also feed every other unstable mode. Summed, that
noise reaches 0.6 to 0.9 nm rms, comparable to the ripple itself, and it
raises the nonlinear delay to roughly 80 to 100 s. The smoothing has its own
sixth-order term, of order B d^2 k^6 for ion depth d, which can matter far
more than the roughening's: about 150 s for viscous flow in a 3 nm layer.
"""
import numpy as np
from scipy.integrate import solve_ivp
from scipy.linalg import expm
from scipy.optimize import minimize_scalar

S = 1.0
B = 100.0
drift = 0.2
gain = 100.0
seed_amplitude = 0.01       # nm
erosion_speed = 0.3         # nm/s
volume_per_ion = 0.04       # nm^3
ion_depth = 3.0             # nm
nonlinear_L = 1.0           # nm/s
patch_side = 5000.0         # nm

# Derived formulas
k_fast = np.sqrt(S / (2 * B))
wavelength = 2 * np.pi / k_fast
cutoff = 2 * np.pi * np.sqrt(B / S)
rate = S**2 / (4 * B)
time_gain = np.log(gain) / rate
final_amplitude = gain * seed_amplitude


# Finite-difference surface, one ripple period on a periodic grid
def surface_matrix(length, points=48):
    dx = length / points
    eye = np.eye(points)
    right = np.roll(eye, 1, axis=1)
    left = np.roll(eye, -1, axis=1)
    d1 = (right - left) / (2 * dx)
    d2 = (right - 2 * eye + left) / dx**2
    return -drift * d1 - S * d2 - B * d2 @ d2


def ripple_amplitude(height):
    return 2 * abs(np.fft.fft(height)[1]) / len(height)


def measured_rate(length, duration=100.0):
    matrix = surface_matrix(length)
    start = np.cos(2 * np.pi * np.arange(len(matrix)) / len(matrix))
    end = expm(matrix * duration) @ start
    return np.log(ripple_amplitude(end)) / duration


# Growth and decay at several wavelengths against the dispersion relation
for length in (50.0, 75.0, 110.0, 150.0):
    k = 2 * np.pi / length
    expected = S * k**2 - B * k**4
    assert abs(measured_rate(length) - expected) < 0.01 * abs(expected)
assert measured_rate(0.97 * cutoff) < 0 < measured_rate(1.03 * cutoff)

# Fastest wavelength found by search on the finite-difference surface
search = minimize_scalar(lambda x: -measured_rate(x), bounds=(65, 140),
                         method="bounded", options={"xatol": 0.001})
wavelength_fd = search.x
rate_fd = -search.fun
assert abs(wavelength_fd - wavelength) < 0.2      # grid error about 0.06 nm
assert abs(rate_fd / rate - 1) < 1e-4

# Hundredfold time found by stepping that surface one second at a time
step = expm(surface_matrix(wavelength_fd))
height = seed_amplitude * np.cos(2 * np.pi * np.arange(48) / 48)
old = ripple_amplitude(height)
seconds = 0
while True:
    height = step @ height
    new = ripple_amplitude(height)
    if new >= final_amplitude:
        break
    old = new
    seconds += 1
    assert seconds < 5000
time_fd = seconds + np.log(final_amplitude / old) / np.log(new / old)
assert abs(time_fd - time_gain) < 0.5


# Nonlinear surface, solved with spectral derivatives
def nonlinear_time(strength, points=24):
    x = np.arange(points) * wavelength / points
    k = 2 * np.pi * np.fft.rfftfreq(points, wavelength / points)
    linear = S * k**2 - B * k**4
    k_slope = k.copy()
    k_slope[-1] = 0.0

    def change(t, h):
        modes = np.fft.rfft(h)
        slope = np.fft.irfft(1j * k_slope * modes, points)
        return np.fft.irfft(linear * modes, points) + strength * slope**2 / 2

    def reached(t, h):
        return ripple_amplitude(h) - final_amplitude
    reached.terminal = True
    reached.direction = 1
    run = solve_ivp(change, (0, 2 * time_gain),
                    seed_amplitude * np.cos(k_fast * x), method="Radau",
                    events=reached, rtol=1e-8, atol=1e-11)
    assert run.success and len(run.t_events[0]) == 1
    return run.t_events[0][0]


def delay_formula(strength):
    cubic = strength**2 / (40 * B)
    return cubic * (final_amplitude**2 - seed_amplitude**2) / (2 * rate**2)


weak_L = 0.3
weak_delay = nonlinear_time(weak_L) - time_gain
assert abs(weak_delay / delay_formula(weak_L) - 1) < 0.02
delay_solved = nonlinear_time(nonlinear_L) - time_gain
assert abs(delay_solved / delay_formula(nonlinear_L) - 1) < 0.15  # next order


# Random impacts: variance of the in-phase ripple amplitude
def noise_variance(speed, volume, area):
    return speed * volume * np.expm1(2 * rate * time_gain) / (area * rate)


rng = np.random.default_rng(7)
runs = 4000
test_area = 1000.0
impacts_per_second = 1.0
counts = rng.poisson(impacts_per_second * time_gain, runs)
owner = np.repeat(np.arange(runs), counts)
when = rng.uniform(0, time_gain, len(owner))
phase = rng.uniform(0, 2 * np.pi, len(owner))
kicks = -2 * volume_per_ion / test_area * np.cos(phase)
kicks *= np.exp(rate * (time_gain - when))
sampled = np.var(np.bincount(owner, weights=kicks, minlength=runs))
test_speed = impacts_per_second * volume_per_ion / test_area
predicted = noise_variance(test_speed, volume_per_ion, test_area)
assert abs(sampled / predicted - 1) < 0.10        # sampling error about 2%

noise_rms = np.sqrt(noise_variance(erosion_speed, volume_per_ion,
                                   patch_side**2))
noise_fraction = noise_rms / final_amplitude
noise_time = noise_fraction / rate


# Numerical maximum of the growth rate with changed coefficients
def maximized_time(s_value, sixth=0.0):
    best = minimize_scalar(
        lambda k: -(s_value * k**2 - B * k**4 + sixth * k**6),
        bounds=(0.03, 0.12), method="bounded", options={"xatol": 1e-9})
    return np.log(gain) / (-best.fun)


sixth = S * ion_depth**4
gradient_fraction = 2 * (k_fast * ion_depth)**4
time_plus = maximized_time(S, sixth)
time_minus = maximized_time(S, -sixth)
gradient_shift = (time_minus - time_plus) / 2
assert abs(gradient_shift / (gradient_fraction * time_gain) - 1) < 0.03
time_low_s = maximized_time(0.9 * S)
assert abs(time_low_s / (time_gain / 0.9**2) - 1) < 1e-6

print(f"S = {S:.1f} nm^2/s")
print(f"B = {B:.1f} nm^4/s")
print(f"drift speed in the grid test = {drift:.2f} nm/s")
print(f"cutoff wavelength = {cutoff:.2f} nm")
print(f"fastest wavenumber = {k_fast:.5f} 1/nm")
print(f"fastest wavelength, formula = {wavelength:.2f} nm")
print(f"fastest wavelength, grid search = {wavelength_fd:.2f} nm")
print(f"largest growth rate, formula = {rate:.6f} 1/s")
print(f"largest growth rate, grid search = {rate_fd:.6f} 1/s")
print(f"e-folding time = {1 / rate:.1f} s")
print(f"ln(100) = {np.log(gain):.5f}")
print(f"hundredfold amplitude time, formula = {time_gain:.2f} s")
print(f"hundredfold amplitude time, grid = {time_fd:.2f} s")
print(f"hundredfold amplitude time = {time_gain / 60:.1f} min")
print(f"hundredfold power time = {time_gain / 2:.1f} s")
print(f"time if S is 10% lower = {time_low_s:.0f} s")
print(f"seed amplitude = {seed_amplitude:.3f} nm")
print(f"final amplitude = {final_amplitude:.3f} nm")
print(f"largest final slope, pure sinusoid = {k_fast * final_amplitude:.4f}")
print(f"erosion speed = {erosion_speed:.2f} nm/s")
print(f"eroded depth in that time = {erosion_speed * time_gain:.0f} nm")
print(f"nonlinear coefficient L = {nonlinear_L:.2f} nm/s")
print(f"single-ripple delay, formula = {delay_formula(nonlinear_L):.2f} s")
print(f"single-ripple delay, solved = {delay_solved:.2f} s")
print(f"weak test L = {weak_L:.2f} nm/s")
print(f"weak test delay, formula = {delay_formula(weak_L):.3f} s")
print(f"weak test delay, solved = {weak_delay:.3f} s")
print(f"volume removed per ion = {volume_per_ion:.3f} nm^3")
print(f"patch side = {patch_side:.0f} nm")
print(f"one-mode noise rms / final amplitude = {100 * noise_fraction:.2f} %")
print(f"rms time scatter from one-mode noise = {noise_time:.1f} s")
print(f"noise test, sampled/predicted variance = {sampled / predicted:.3f}")
print(f"ion depth d = {ion_depth:.1f} nm")
print(f"k d at the fastest ripple = {k_fast * ion_depth:.4f}")
print(f"sixth-order roughening rate change = {100 * gradient_fraction:.3f} %")
print(f"sixth-order roughening time shift, either sign = {gradient_shift:.2f} s")
print("all tests passed")
```

Output:

```
S = 1.0 nm^2/s
B = 100.0 nm^4/s
drift speed in the grid test = 0.20 nm/s
cutoff wavelength = 62.83 nm
fastest wavenumber = 0.07071 1/nm
fastest wavelength, formula = 88.86 nm
fastest wavelength, grid search = 88.79 nm
largest growth rate, formula = 0.002500 1/s
largest growth rate, grid search = 0.002500 1/s
e-folding time = 400.0 s
ln(100) = 4.60517
hundredfold amplitude time, formula = 1842.07 s
hundredfold amplitude time, grid = 1842.07 s
hundredfold amplitude time = 30.7 min
hundredfold power time = 921.0 s
time if S is 10% lower = 2274 s
seed amplitude = 0.010 nm
final amplitude = 1.000 nm
largest final slope, pure sinusoid = 0.0707
erosion speed = 0.30 nm/s
eroded depth in that time = 553 nm
nonlinear coefficient L = 1.00 nm/s
single-ripple delay, formula = 20.00 s
single-ripple delay, solved = 21.23 s
weak test L = 0.30 nm/s
weak test delay, formula = 1.800 s
weak test delay, solved = 1.809 s
volume removed per ion = 0.040 nm^3
patch side = 5000 nm
one-mode noise rms / final amplitude = 4.38 %
rms time scatter from one-mode noise = 17.5 s
noise test, sampled/predicted variance = 0.969
ion depth d = 3.0 nm
k d at the fastest ripple = 0.2121
sixth-order roughening rate change = 0.405 %
sixth-order roughening time shift, either sign = 7.46 s
all tests passed
```
